# Does temperature rescaling restore quantum modal heat capacities in classical simulations?: verification in Python

```python
# RESULT UNDER TEST
# Choose a classical temperature Tc so that the total classical energy of two
# harmonic modes equals their total quantum energy at temperature T. Then each
# mode gets the heat capacity (C1 + C2)/2 instead of its own C1 or C2, and a
# heat-flux conductivity multiplied by dTc/dT inherits that error.
# SYMBOLS: energies are divided by Boltzmann's constant and given in kelvin;
# heat capacities are in units of Boltzmann's constant; theta = h f / kB;
# zp = 1 keeps zero-point energy, zp = 0 drops it; D = v^2 * lifetime.
import numpy as np
from scipy import constants as const
from scipy.fft import rfft, irfft, next_fast_len
from scipy.integrate import quad
from scipy.signal import lfilter

kB = const.k
THZ_TO_K = const.h * 1e12 / kB
freq = np.array([3.0, 15.0])              # THz
theta = freq * THZ_TO_K                   # K
speed = np.array([2500.0, 1000.0])        # m/s
life = np.array([20.0, 3.0])              # ps
volume = 0.04e-27 * 4 / 6                 # m^3, holds four waves
diffus = speed**2 * life * 1e-12          # m^2/s
T0 = 300.0


def heat_capacity(th, T):
    y = th / (2 * T)
    return (y / np.sinh(y))**2


def level_moments(th, T, zp):
    """Mean and variance of the energy from an explicit sum over levels."""
    n = np.arange(4000)
    weight = np.exp(-n * th / T)
    weight /= weight.sum()
    energy = th * (n + 0.5 * zp)
    mean = np.sum(weight * energy)
    return mean, np.sum(weight * (energy - mean)**2)


def matched_temperature(T, zp):
    return sum(level_moments(th, T, zp)[0] for th in theta) / 2


grid = np.linspace(-250, 250, 20001)


def classical_energy(f, T):
    """Phase-space average of p^2/2 + f^2 q^2/2 on one fixed grid."""
    total = 0.0
    for stiffness in (1.0, f):
        part = 0.5 * (stiffness * grid)**2
        weight = np.exp(-part / T)
        total += np.sum(part * weight) / np.sum(weight)
    return total


# Modal heat capacities: definitions against formulas
step = 0.5
for T in (100.0, 200.0, 300.0, 600.0):
    true_c = heat_capacity(theta, T)
    for th, c in zip(theta, true_c):
        slope = (level_moments(th, T + step, 1)[0]
                 - level_moments(th, T - step, 1)[0]) / (2 * step)
        assert abs(slope - c) < 2e-5      # finite-difference error
        assert abs(level_moments(th, T, 0)[1] / T**2 - c) < 1e-9
    for zp in (0, 1):
        up = matched_temperature(T + step, zp)
        down = matched_temperature(T - step, zp)
        got = np.array([(classical_energy(f, up) - classical_energy(f, down))
                        / (2 * step) for f in freq])
        assert np.allclose(got, true_c.mean(), atol=2e-5)
        assert abs(got.sum() - true_c.sum()) < 4e-5
        assert got[0] < true_c[0] and got[1] > true_c[1]

# Strict decrease with frequency, and the two temperature limits
assert np.all(np.diff(heat_capacity(np.linspace(1, 3000, 3000), T0)) < 0)
hot = 5000.0
c_hot = np.array([level_moments(th, hot, 0)[1] / hot**2 for th in theta])
hot_law = -(theta[1]**2 - theta[0]**2) / (24 * hot**2)
assert abs((c_hot.mean() - c_hot[0]) / hot_law - 1) < 3e-3
c_cold = np.array([level_moments(th, 20.0, 0)[1] / 400 for th in theta])
assert abs(c_cold.mean() / c_cold[0] - 0.5) < 1e-6
assert c_cold.mean() / c_cold[1] > 1e6

# Conductivities at T0 with equal lifetimes in both descriptions
C = heat_capacity(theta, T0)
Tc = [matched_temperature(T0, zp) for zp in (0, 1)]
rate = (matched_temperature(T0 + step, 0)
        - matched_temperature(T0 - step, 0)) / (2 * step)
prefactor = 2 * kB / volume
k_classical = prefactor * diffus
k_quantum = np.sum(C * k_classical)
k_rescaled = rate * k_classical.sum()
for D in (diffus, diffus[::-1], np.full(2, diffus.mean())):
    direct = prefactor * (rate * D.sum() - np.sum(C * D))
    law = -kB * (C[0] - C[1]) * (D[0] - D[1]) / volume
    assert abs(direct - law) < 1e-4 * prefactor * D.sum()
k_swap_q = prefactor * np.sum(C * diffus[::-1])

# Equilibrium heat-flux simulation at Tc (zero-point energy dropped)
rng = np.random.default_rng(12345)
dt, steps, runs = 0.25, 2**20, 16         # ps, steps per run, runs
cut = (8 * life / dt).astype(int)
nfft = next_fast_len(steps + cut.max() + 1, real=True)
pairs = steps - np.arange(cut.max() + 1)
Tsim = Tc[0]


def wave_energy(tau):
    """Energy of a damped thermal wave with complex random amplitude."""
    keep = np.exp(-dt / (2 * tau))
    noise = rng.standard_normal((2, steps))
    start = keep * rng.standard_normal((2, 1))
    amp, _ = lfilter([np.sqrt(1 - keep**2)], [1, -keep], noise,
                     axis=1, zi=start)
    return 0.5 * Tsim * np.sum(amp**2, axis=0)


def green_kubo(spectrum, last):
    corr = irfft(np.abs(spectrum)**2, nfft)[:last + 1] / pairs[:last + 1]
    integral = (corr.sum() - 0.5 * (corr[0] + corr[-1])) * dt * 1e-12
    return kB * integral / (volume * Tsim**2)


samples = []
for _ in range(runs):
    spec = [rfft(v * (wave_energy(t) - wave_energy(t)), nfft)
            for v, t in zip(speed, life)]
    samples.append([green_kubo(spec[0], cut[0]), green_kubo(spec[1], cut[1]),
                    green_kubo(spec[0] + spec[1], cut[0])])
samples = np.array(samples)
sim = samples.mean(axis=0)
err = samples.std(axis=0, ddof=1) / np.sqrt(runs)
expected = np.append(k_classical, k_classical.sum())
assert np.all(err < 0.03 * expected)
assert np.all(np.abs(sim - expected) < 4 * err + 0.002 * expected)
sim_rescaled, sim_rescaled_err = rate * sim[2], rate * err[2]
sim_modal = np.sum(C * sim[:2])
sim_modal_err = np.sqrt(np.sum((C * err[:2])**2))
assert abs(sim_modal - k_quantum) < 4 * sim_modal_err + 0.002 * k_quantum
assert k_quantum - sim_rescaled > 4 * sim_rescaled_err

# Neglected lifetime change: low mode a + partner b <-> high mode c
f_partner = freq[1] - freq[0]
th3 = np.array([freq[0], f_partner, freq[1]]) * THZ_TO_K


def net_rate(n):
    a, b, c = n
    return a * b * (1 + c) - (1 + a) * (1 + b) * c


def quantum_factors(T):
    a, b, c = 1 / np.expm1(th3 / T)
    return np.array([b - c, 1 + a + b])


def classical_factors(T):
    a, b, c = T / th3
    return np.array([b - c, a + b])


occ = 1 / np.expm1(th3 / T0)
assert abs(net_rate(occ)) < 1e-12
da, dc = np.array([1e-3, 0, 0]), np.array([0, 0, 1e-3])
numeric = [(net_rate(occ + da) - net_rate(occ - da)) / 2e-3,
           -(net_rate(occ + dc) - net_rate(occ - dc)) / 2e-3]
assert np.allclose(numeric, quantum_factors(T0), atol=1e-9)
assert np.allclose(quantum_factors(2e4) / classical_factors(2e4), 1, atol=1e-3)
stretch = [quantum_factors(T0) / classical_factors(t) for t in Tc]
k_life = [rate * np.sum(s * k_classical) for s in stretch]

# Other neglected effects
f_top = 12.0                              # THz, rough top of acoustic band
c_band = quad(lambda f: 3 * f**2 / f_top**3
              * heat_capacity(f * THZ_TO_K, T0), 1e-9, f_top)[0]
band_mean = (c_band + C[1]) / 2
soft = 0.01                               # rough fractional softening
c_soft = heat_capacity(theta[1] * (1 - soft), T0)
width = 1 / (2 * np.pi * life[1]) / freq[1]
expansion, gruneisen = 8e-6, 1.0          # 1/K and pure number, both rough
cp_excess = expansion * gruneisen * T0


def pct(value, reference):
    return 100 * (value / reference - 1)


print(f"Frequencies: {freq[0]:.0f} and {freq[1]:.0f} THz")
print(f"h f / kB: {theta[0]:.1f} and {theta[1]:.1f} K")
print(f"Speeds: {speed[0]/1e3:.1f} and {speed[1]/1e3:.1f} km/s")
print(f"Lifetimes: {life[0]:.0f} and {life[1]:.0f} ps")
print(f"Volume holding four waves: {volume*1e27:.4f} nm^3")
print("Table: T, Tc without zp, Tc with zp (K); C1, C2, mean (kB);"
      " errors of low, high mode (%)")
for T in (100.0, 200.0, 300.0, 600.0):
    c = heat_capacity(theta, T)
    m = c.mean()
    print(f"{T:.0f} | {matched_temperature(T, 0):.1f} | "
          f"{matched_temperature(T, 1):.1f} | {c[0]:.4f} | {c[1]:.4f} | "
          f"{m:.4f} | {pct(m, c[0]):+.1f} | {pct(m, c[1]):+.1f}")
print(f"Values below are for T = {T0:.0f} K")
print(f"h f / (kB T): {theta[0]/T0:.4f} and {theta[1]/T0:.4f}")
for zp, name in ((0, "without"), (1, "with")):
    e = [level_moments(th, T0, zp)[0] for th in theta]
    print(f"Quantum modal energies / kB {name} zp: {e[0]:.1f}, {e[1]:.1f} K")
print(f"dTc/dT by finite difference: {rate:.4f}")
print(f"D = v^2 tau: {diffus[0]:.3e} and {diffus[1]:.3e} m^2/s")
print(f"Classical modal conductivities: {k_classical[0]:.2f}, "
      f"{k_classical[1]:.2f} W/(m K)")
print(f"Quantum conductivity, same lifetimes: {k_quantum:.2f} W/(m K)")
print(f"Rescaled conductivity, same lifetimes: {k_rescaled:.2f} W/(m K)")
print(f"Error of rescaled conductivity: {pct(k_rescaled, k_quantum):+.1f} %")
print(f"Error if the two D are exchanged: {pct(k_rescaled, k_swap_q):+.1f} %")
print(f"Simulation: {runs} runs of {steps*dt/1e3:.1f} ns, step {dt:.2f} ps, "
      f"at Tc = {Tsim:.1f} K")
for label, s, e in zip(("low mode", "high mode", "total"), sim, err):
    print(f"Simulated {label}: {s:.2f} +/- {e:.2f} W/(m K)")
print(f"Simulated total times dTc/dT: {sim_rescaled:.2f} +/- "
      f"{sim_rescaled_err:.2f} W/(m K)")
print(f"Simulated modes weighted by C1, C2: {sim_modal:.2f} +/- "
      f"{sim_modal_err:.2f} W/(m K)")
print(f"Partner mode for lifetime estimate: {f_partner:.0f} THz")
for name, s, k in zip(("without", "with"), stretch, k_life):
    print(f"Classical/quantum lifetime {name} zp: low {s[0]:.3f}, "
          f"high {s[1]:.3f}")
    print(f"Rescaled conductivity with these lifetimes: {k:.1f} W/(m K), "
          f"error {pct(k, k_quantum):+.1f} %")
print(f"Acoustic band to {f_top:.0f} THz, density f^2: mean C {c_band:.4f} kB")
print(f"Mean with optical group: {band_mean:.4f} kB; error at "
      f"{freq[0]:.0f} THz {pct(band_mean, C[0]):+.1f} %")
print(f"Softening of {100*soft:.0f} % (rough, same at all T) changes C2 by "
      f"{pct(c_soft, C[1]):+.2f} %")
print(f"Linewidth / frequency of high mode: {100*width:.2f} %")
print(f"Rough expansion {expansion:.0e} 1/K, Grueneisen {gruneisen:.0f}: "
      f"Cp/Cv - 1 = {100*cp_excess:.2f} %")
print("every check passed")
```

Running it gives:

```
Frequencies: 3 and 15 THz
h f / kB: 144.0 and 719.9 K
Speeds: 2.5 and 1.0 km/s
Lifetimes: 20 and 3 ps
Volume holding four waves: 0.0267 nm^3
Table: T, Tc without zp, Tc with zp (K); C1, C2, mean (kB); errors of low, high mode (%)
100 | 22.6 | 238.6 | 0.8438 | 0.0388 | 0.4413 | -47.7 | +1037.6
200 | 78.4 | 294.4 | 0.9579 | 0.3744 | 0.6662 | -30.5 | +77.9
300 | 152.8 | 368.8 | 0.9810 | 0.6321 | 0.8066 | -17.8 | +27.6
600 | 420.6 | 636.6 | 0.9952 | 0.8882 | 0.9417 | -5.4 | +6.0
Values below are for T = 300 K
h f / (kB T): 0.4799 and 2.3996
Quantum modal energies / kB without zp: 233.7, 71.9 K
Quantum modal energies / kB with zp: 305.7, 431.8 K
dTc/dT by finite difference: 0.8066
D = v^2 tau: 1.250e-04 and 3.000e-06 m^2/s
Classical modal conductivities: 129.44, 3.11 W/(m K)
Quantum conductivity, same lifetimes: 128.94 W/(m K)
Rescaled conductivity, same lifetimes: 106.90 W/(m K)
Error of rescaled conductivity: -17.1 %
Error if the two D are exchanged: +26.0 %
Simulation: 16 runs of 262.1 ns, step 0.25 ps, at Tc = 152.8 K
Simulated low mode: 128.98 +/- 1.77 W/(m K)
Simulated high mode: 3.12 +/- 0.02 W/(m K)
Simulated total: 132.15 +/- 1.77 W/(m K)
Simulated total times dTc/dT: 106.59 +/- 1.43 W/(m K)
Simulated modes weighted by C1, C2: 128.51 +/- 1.74 W/(m K)
Partner mode for lifetime estimate: 12 THz
Classical/quantum lifetime without zp: low 1.358, high 2.107
Rescaled conductivity with these lifetimes: 147.0 W/(m K), error +14.0 %
Classical/quantum lifetime with zp: low 0.563, high 0.873
Rescaled conductivity with these lifetimes: 60.9 W/(m K), error -52.8 %
Acoustic band to 12 THz, density f^2: mean C 0.8375 kB
Mean with optical group: 0.7348 kB; error at 3 THz -25.1 %
Softening of 1 % (rough, same at all T) changes C2 by +0.88 %
Linewidth / frequency of high mode: 0.35 %
Rough expansion 8e-06 1/K, Grueneisen 1: Cp/Cv - 1 = 0.24 %
every check passed
```
